# Substrate loss at mean ion energies below the sputtering threshold: test program

```python
# Result under test: ions whose MEAN energy is below the sputtering threshold
# still remove substrate if part of their energy distribution is above it.
# Yield law: Y(E) = A (sqrt(E) - sqrt(Eth)) for E > Eth, otherwise 0.
# Slow rf sheath: E = mean + W cos(phase), phase uniform, W = half-width.
# Closed form: <Y> = (A/pi) [2 sqrt(mean+W) Einc(pc/2|m) - pc sqrt(Eth)],
# cos(pc) = (Eth-mean)/W, m = 2W/(mean+W), Einc = elliptic integral, 2nd kind.
# Energies in eV. Inputs are rough round values for argon ions on TiO2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog
from scipy.special import ellipeinc

prefactor = 0.02            # formula units per ion per sqrt(eV)
threshold = 40.0            # unmodified substrate, eV
modified_threshold = 20.0   # chemically modified layer, eV
mean_energy = 30.0          # eV
half_width = 20.0           # eV
current_density = 0.2       # mA/cm2
bare_time = 20.0            # s per cycle on bare substrate
cycles = 100
mass_density = 4.2          # g/cm3
formula_mass = 79.87        # g/mol
electron_temperature = 3.0  # eV
pressure = 5.0              # mTorr
gas_temperature = 300.0     # K
cross_section = 1.0e-18     # m2, ion-atom collisions, rough
ion_mass = 39.95 * const.atomic_mass
charge = const.e


def sputter_yield(energy, eth=threshold):
    return prefactor * np.maximum(np.sqrt(energy) - np.sqrt(eth), 0.0)


def closed_yield(mean, width, eth=threshold):
    cut = np.arccos(np.clip((eth - mean) / width, -1.0, 1.0))
    top = mean + width
    integral = 2 * np.sqrt(top) * ellipeinc(cut / 2, 2 * width / top)
    return prefactor / np.pi * (integral - cut * np.sqrt(eth))


def density_average(function, mean, width, low):
    # integral of function times the arcsine density from low to the top edge
    def smooth_part(energy):
        return function(energy) / (np.pi * np.sqrt(energy - mean + width))
    return quad(smooth_part, low, mean + width, weight='alg',
                wvar=(0.0, -0.5), epsabs=1e-14, epsrel=1e-10)[0]


phase = 2 * np.pi * (np.arange(20000) + 0.5) / 20000


def time_energies(mean, width):
    return mean + width * np.cos(phase)


# Density and share above threshold, against uniform sampling in time
energies = time_energies(mean_energy, half_width)
share_above = np.arccos((threshold - mean_energy) / half_width) / np.pi
share_sampled = np.mean(energies > threshold)
share_density = density_average(lambda e: 1.0, mean_energy, half_width, threshold)
assert abs(share_above - share_sampled) < 2e-4   # sampling step is 5e-5
assert abs(share_above - share_density) < 1e-8
share_idle = np.mean(energies < modified_threshold)

# Closed form against quadrature over energy, for several distributions
for mean, width in [(30, 20), (30, 12), (35, 30), (25, 24)]:
    direct = density_average(sputter_yield, mean, width, threshold)
    assert abs(closed_yield(mean, width) / direct - 1) < 1e-7
mean_yield = closed_yield(mean_energy, half_width)

# Same mean, two widths: one below threshold throughout, one straddling it
assert np.mean(sputter_yield(time_energies(mean_energy, 9.0))) == 0.0
assert np.mean(sputter_yield(time_energies(mean_energy, 11.0))) > 0.0
assert sputter_yield(mean_energy) == 0.0 and mean_yield > 0.0

# Yield grows with width when the mean is below threshold
widths = np.arange(11.0, 30.5, 1.0)
sampled = [np.mean(sputter_yield(time_energies(mean_energy, w))) for w in widths]
assert np.all(np.diff(sampled) > 0)

# Above threshold the yield law is concave: there a spread lowers the yield
high_mean = 60.0
high_sharp = sputter_yield(high_mean)
high_spread = np.mean(sputter_yield(time_energies(high_mean, half_width)))
assert high_spread < high_sharp

# Largest mean yield at fixed mean energy, by search over all distributions
grid = np.arange(0.0, 400.5, 0.5)
search = linprog(-sputter_yield(grid), A_eq=np.vstack([np.ones_like(grid), grid]),
                 b_eq=[1.0, mean_energy], method='highs')
assert search.success
upper_bound = prefactor * mean_energy / (4 * np.sqrt(threshold))
assert abs(-search.fun / upper_bound - 1) < 1e-5
support = grid[search.x > 1e-5]
assert np.allclose(support, [0.0, 4 * threshold])


# Onset law for a small overshoot of the upper edge
def onset_yield(mean, width):
    overshoot = mean + width - threshold
    return (2 * prefactor / (3 * np.pi) * overshoot**1.5
            / np.sqrt(2 * width * threshold))


small_direct = density_average(sputter_yield, mean_energy, 10.01, threshold)
assert abs(onset_yield(mean_energy, 10.01) / small_direct - 1) < 1e-3

# Depth lost, against mass removed in one rf period times number of periods
number_density = mass_density / formula_mass * const.N_A        # per cm3
ion_flux = current_density * 1e-3 / charge                      # per cm2 s
loss_units = ion_flux * bare_time * mean_yield                  # per cm2
loss_nm = loss_units / number_density * 1e7
bias_frequency = 0.4e6
slice_time = 1 / bias_frequency / len(phase)
period_mass = np.sum(ion_flux * slice_time * sputter_yield(energies))
period_mass *= formula_mass / const.N_A
mass_depth = period_mass * bare_time * bias_frequency / mass_density * 1e7
assert abs(mass_depth / loss_nm - 1) < 1e-4

# Ion motion through a sheath of fixed width with Child-law field profile
bohm_energy = electron_temperature / 2
sheath_voltage = mean_energy - bohm_energy
sheath_width = np.sqrt(4 / 9 * const.epsilon_0 * np.sqrt(2 * charge / ion_mass)
                       * sheath_voltage**1.5 / (current_density * 10))


def wall_energies(frequency, count=2000, steps=600):
    # position = width * y**3 makes the equations smooth at the entrance
    start = (np.arange(count) + 0.5) / count / frequency
    state = np.array([np.full(count, bohm_energy), start])

    def slope(y, current):
        kinetic, time = current
        voltage = sheath_voltage + half_width * np.cos(2 * np.pi * frequency * time)
        speed = np.sqrt(2 * charge * kinetic / ion_mass)
        return np.array([4 * voltage * y**3, 3 * y**2 * sheath_width / speed])

    h = 1 / steps
    for i in range(steps):
        y = i * h
        k1 = slope(y, state)
        k2 = slope(y + h / 2, state + h / 2 * k1)
        k3 = slope(y + h / 2, state + h / 2 * k2)
        k4 = slope(y + h, state + h * k3)
        state = state + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return state[0], np.mean(state[1] - start)


slow_energy, slow_transit = wall_energies(0.04e6)
bias_energy, bias_transit = wall_energies(bias_frequency)
fast_frequency = 13.56e6
fast_energy, fast_transit = wall_energies(fast_frequency)
slow_yield = np.mean(sputter_yield(slow_energy))
bias_yield = np.mean(sputter_yield(bias_energy))
fast_yield = np.mean(sputter_yield(fast_energy))
assert abs(slow_yield / mean_yield - 1) < 0.01   # finite transit time remains
assert abs(bias_yield / mean_yield - 1) < 0.15   # larger transit-time effect
assert fast_energy.max() < threshold and fast_yield == 0.0
wall_speed = np.sqrt(2 * charge * mean_energy / ion_mass)
nominal_transit = 3 * sheath_width / wall_speed
fast_estimate = 4 * half_width / (2 * np.pi * fast_frequency * nominal_transit)
fast_half_width = (fast_energy.max() - fast_energy.min()) / 2
assert abs(fast_estimate / fast_half_width - 1) < 0.2  # leading order only

# Other neglected effects
gas_density = pressure * 1e-3 * const.torr / (const.k * gas_temperature)
free_path = 1 / (gas_density * cross_section)
collided = 1 - np.exp(-sheath_width / free_path)
blur = 4.0
offsets = np.linspace(-5, 5, 101)
weights = np.exp(-offsets**2 / 2)
weights /= weights.sum()
blurred_yield = sum(w * np.mean(sputter_yield(energies, threshold + blur * z))
                    for w, z in zip(weights, offsets))
blurred_sharp_beam = sum(w * sputter_yield(mean_energy, threshold + blur * z)
                         for w, z in zip(weights, offsets))
layer_units = number_density**(2 / 3)
layer_share = loss_units / layer_units
oxygen_share = 3 * loss_units / (2 * layer_units)

print(f"yield prefactor A: {prefactor} per ion per sqrt(eV)")
print(f"substrate threshold: {threshold:.0f} eV")
print(f"modified-layer threshold: {modified_threshold:.0f} eV")
print(f"mean ion energy: {mean_energy:.0f} eV; half-width: {half_width:.0f} eV")
print(f"energy range: {mean_energy-half_width:.0f} to {mean_energy+half_width:.0f} eV")
print(f"share of ions above substrate threshold: {share_above:.4f}")
print(f"share of ions below modified threshold: {share_idle:.4f}")
print(f"yield at the mean energy: {sputter_yield(mean_energy):.1f} per ion")
print(f"yield at the top energy: {sputter_yield(mean_energy+half_width):.5f} per ion")
print(f"cut-off phase: {np.degrees(share_above*np.pi):.2f} degrees")
print(f"elliptic parameter m: {2*half_width/(mean_energy+half_width):.3f}")
print(f"mean yield, closed form: {mean_yield:.6f} per ion")
print(f"mean yield, time sampling: {np.mean(sputter_yield(energies)):.6f} per ion")
print(f"mean yield, onset law: {onset_yield(mean_energy, half_width):.6f} per ion")
print(f"upper bound at this mean energy: {upper_bound:.5f} per ion")
print(f"bound reached by ions at: {support[0]:.0f} and {support[1]:.0f} eV")
for w in (5.0, 10.0, 12.0, 15.0, 25.0, 30.0):
    print(f"half-width {w:.0f} eV: mean yield {closed_yield(mean_energy, w):.6f} per ion")
print(f"mean {high_mean:.0f} eV, no spread: yield {high_sharp:.5f} per ion")
print(f"mean {high_mean:.0f} eV, half-width {half_width:.0f} eV: {high_spread:.5f} per ion")
print(f"ion current density: {current_density} mA/cm2")
print(f"ion flux: {ion_flux:.3e} per cm2 s")
print(f"bare-substrate exposure: {bare_time:.0f} s per cycle")
print(f"TiO2 density: {mass_density} g/cm3; formula mass: {formula_mass} g/mol")
print(f"TiO2 formula units: {number_density:.3e} per cm3")
print(f"formula units lost per cycle: {loss_units:.3e} per cm2")
print(f"substrate loss per cycle: {loss_nm:.4f} nm")
print(f"substrate loss in {cycles} cycles: {cycles*loss_nm:.2f} nm")
print(f"electron temperature: {electron_temperature} eV; entry energy: {bohm_energy} eV")
print(f"mean sheath voltage: {sheath_voltage:.1f} V; width: {sheath_width*1e3:.3f} mm")
print(f"ion transit time at 0.4 MHz: {bias_transit*1e6:.3f} us")
print(f"0.04 MHz: yield / slow-limit yield = {slow_yield/mean_yield:.4f}")
print(f"0.4 MHz: yield / slow-limit yield = {bias_yield/mean_yield:.4f}")
print(f"0.4 MHz: energies {bias_energy.min():.2f} to {bias_energy.max():.2f} eV")
print(f"13.56 MHz: energies {fast_energy.min():.2f} to {fast_energy.max():.2f} eV")
print(f"13.56 MHz: mean energy {fast_energy.mean():.2f} eV; yield {fast_yield:.1f} per ion")
print(f"13.56 MHz: half-width {fast_half_width:.2f} eV; estimate {fast_estimate:.2f} eV")
print(f"gas: {pressure:.0f} mTorr, {gas_temperature:.0f} K; "
      f"cross-section {cross_section*1e4:.0e} cm2")
print(f"ion free path: {free_path*1e3:.2f} mm; share colliding: {collided:.3f}")
print(f"threshold blur (standard deviation): {blur:.0f} eV")
print(f"mean yield with blurred threshold: {blurred_yield:.6f} per ion")
print(f"single-energy 30 eV beam, blurred threshold: {blurred_sharp_beam:.2e} per ion")
for eth in (35.0, 45.0):
    print(f"threshold {eth:.0f} eV instead: mean yield "
          f"{closed_yield(mean_energy, half_width, eth):.6f} per ion")
print(f"loss per cycle as share of one layer: {layer_share:.4f}")
print(f"top-layer oxygen share lost if only O leaves: {oxygen_share:.4f}")
print("all good")
```

Printed output:

```
yield prefactor A: 0.02 per ion per sqrt(eV)
substrate threshold: 40 eV
modified-layer threshold: 20 eV
mean ion energy: 30 eV; half-width: 20 eV
energy range: 10 to 50 eV
share of ions above substrate threshold: 0.3333
share of ions below modified threshold: 0.3333
yield at the mean energy: 0.0 per ion
yield at the top energy: 0.01493 per ion
cut-off phase: 60.00 degrees
elliptic parameter m: 0.800
mean yield, closed form: 0.003292 per ion
mean yield, time sampling: 0.003292 per ion
mean yield, onset law: 0.003355 per ion
upper bound at this mean energy: 0.02372 per ion
bound reached by ions at: 0 and 160 eV
half-width 5 eV: mean yield 0.000000 per ion
half-width 10 eV: mean yield 0.000000 per ion
half-width 12 eV: mean yield 0.000387 per ion
half-width 15 eV: mean yield 0.001361 per ion
half-width 25 eV: mean yield 0.005330 per ion
half-width 30 eV: mean yield 0.007378 per ion
mean 60 eV, no spread: yield 0.02843 per ion
mean 60 eV, half-width 20 eV: 0.02732 per ion
ion current density: 0.2 mA/cm2
ion flux: 1.248e+15 per cm2 s
bare-substrate exposure: 20 s per cycle
TiO2 density: 4.2 g/cm3; formula mass: 79.87 g/mol
TiO2 formula units: 3.167e+22 per cm3
formula units lost per cycle: 8.219e+13 per cm2
substrate loss per cycle: 0.0260 nm
substrate loss in 100 cycles: 2.60 nm
electron temperature: 3.0 eV; entry energy: 1.5 eV
mean sheath voltage: 28.5 V; width: 0.811 mm
ion transit time at 0.4 MHz: 0.133 us
0.04 MHz: yield / slow-limit yield = 1.0000
0.4 MHz: yield / slow-limit yield = 0.9981
0.4 MHz: energies 10.13 to 49.96 eV
13.56 MHz: energies 25.30 to 35.00 eV
13.56 MHz: mean energy 30.86 eV; yield 0.0 per ion
13.56 MHz: half-width 4.85 eV; estimate 4.64 eV
gas: 5 mTorr, 300 K; cross-section 1e-14 cm2
ion free path: 6.21 mm; share colliding: 0.122
threshold blur (standard deviation): 4 eV
mean yield with blurred threshold: 0.003586 per ion
single-energy 30 eV beam, blurred threshold: 1.48e-05 per ion
threshold 35 eV instead: mean yield 0.006378 per ion
threshold 45 eV instead: mean yield 0.001109 per ion
loss per cycle as share of one layer: 0.0821
top-layer oxygen share lost if only O leaves: 0.1232
all good
```
